# Parity-Violating 2S–2P1/2 Mixing in Hydrogen from Z Exchange: test program

```python
"""Parity-violating 2S-2P1/2 mixing in hydrogen from Z exchange.

Result under test, for a fixed proton and total spin F:
  V_F = i sqrt(3) alpha G_F Q_W f_F / (64 sqrt(2) pi a^3)
  Q_W = 1 - 4 s2,  f_0 = 1 + 3 gA,  f_1 = 1 - gA
  mixing = V_F / (h L + i hbar Gamma / 2)
s2: sin^2 of the weak mixing angle; G_F: Fermi constant (J m^3);
a: Bohr radius; gA: nucleon axial coupling; L: 2S-2P1/2 interval (Hz);
Gamma: 2P decay rate. Spinors use atomic units, where c = 1/alpha.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from sympy.physics.hydrogen import R_nl

# ---------- constants and inputs ----------
alpha = const.fine_structure
hbar, h, c, e = const.hbar, const.h, const.c, const.e
a_bohr = const.physical_constants["Bohr radius"][0]
GF_gev = const.physical_constants["Fermi coupling constant"][0]
GeV = 1e9 * e
GF = GF_gev / GeV**2 * (hbar * c)**3
s2 = 0.23            # chosen round parameter
gA = 1.3             # rough size of the nucleon axial coupling
lamb = 1.1e9         # rough measured interval, Hz
s2_onshell = const.physical_constants["weak mixing angle"][0]
QW = 1 - 4 * s2

# ---------- couplings from individual quarks ----------


def chiral(T3, charge, sin2):
    """Left- and right-handed Z couplings."""
    return T3 - charge * sin2, -charge * sin2


def vector_and_gamma5(T3, charge, sin2):
    left, right = chiral(T3, charge, sin2)
    return (left + right) / 2, (right - left) / 2


spin_u, spin_d = 0.9, -0.4     # a split with spin_u - spin_d = gA
for sin2 in (0.1, s2, 0.25, 0.4):
    ve, ae = vector_and_gamma5(-0.5, -1.0, sin2)
    vu, au = vector_and_gamma5(0.5, 2 / 3, sin2)
    vd, ad = vector_and_gamma5(-0.5, -1 / 3, sin2)
    strength = 8 / np.sqrt(2)  # in units of G_F
    scalar_part = strength * ae * (2 * vu + vd)
    spin_part = strength * ve * (au * spin_u + ad * spin_d)
    neutron_part = strength * ae * (vu + 2 * vd)
    expected = (1 - 4 * sin2) / (2 * np.sqrt(2))
    assert abs(scalar_part - expected) < 1e-12
    assert abs(spin_part - gA * expected) < 1e-12
    assert abs(neutron_part + 1 / (2 * np.sqrt(2))) < 1e-12
    if sin2 == s2:
        QW_neutron = neutron_part * 2 * np.sqrt(2)

# ---------- tree-level Z mass and range ----------
MZ_gev = np.sqrt(np.pi * alpha / (np.sqrt(2) * GF_gev * s2 * (1 - s2)))
range_Z = hbar * c / (MZ_gev * GeV)

# ---------- spinors built from hydrogen functions ----------
X = sp.symbols("x y z", real=True)
rad = sp.Symbol("rad", positive=True)
R = sp.sqrt(sum(q**2 for q in X))
pauli = [sp.Matrix([[0, 1], [1, 0]]),
         sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
pauli_np = [np.array(m.tolist(), dtype=complex) for m in pauli]


def spinor_function(n, l):
    """Upper and lower 2x2 blocks; columns label the spin state."""
    radial = R_nl(n, l, rad, 1).subs(rad, R) / sp.sqrt(4 * sp.pi)
    angular = sp.eye(2)
    if l == 1:
        angular = (pauli[0] * X[0] + pauli[1] * X[1]
                   + pauli[2] * X[2]) / R
    upper = radial * angular
    lower = sp.zeros(2, 2)
    for matrix, coordinate in zip(pauli, X):
        lower += -sp.I * alpha / 2 * matrix * upper.diff(coordinate)
    return sp.lambdify(X, list(upper) + list(lower), "numpy")


S2, P2, P3 = (spinor_function(*nl) for nl in ((2, 0), (2, 1), (3, 1)))
nodes, weights = np.polynomial.laguerre.laggauss(12)
directions = np.vstack([np.eye(3), -np.eye(3)])


def pv_matrix(p_state, s_state, yukawa_range):
    """gamma5 - gA alpha.sigma_p averaged over a unit Yukawa kernel."""
    total = np.zeros((4, 4), dtype=complex)
    for t, w in zip(nodes, weights):
        for direction in directions:
            point = yukawa_range * t * direction
            us, ls = np.array(s_state(*point), complex).reshape(2, 2, 2)
            up, lp = np.array(p_state(*point), complex).reshape(2, 2, 2)
            up, lp = up.conj().T, lp.conj().T
            value = np.kron(up @ ls + lp @ us, np.eye(2))
            for sig in pauli_np:
                current = up @ sig @ ls + lp @ sig @ us
                value -= gA * np.kron(current, sig)
            total += w * t * value / 6
    return total


density = np.sqrt(3) * alpha / (32 * np.pi)   # derived, units a^-3
f0, f1 = 1 + 3 * gA, 1 - gA


def spin_factors(p_state, yukawa_range):
    scaled = pv_matrix(p_state, S2, yukawa_range) / (1j * density)
    assert np.allclose(scaled, scaled.conj().T, atol=1e-9)
    return np.linalg.eigvalsh(scaled)


factors = spin_factors(P2, range_Z / a_bohr)
assert np.allclose(factors, [f1, f1, f1, f0], rtol=0, atol=3e-6)
range_error = abs(factors[-1] / f0 - 1)
err_big = abs(spin_factors(P2, 1e-3)[-1] / f0 - 1)
err_small = abs(spin_factors(P2, 1e-4)[-1] / f0 - 1)
assert 9 < err_big / err_small < 11
ratio_3P = spin_factors(P3, range_Z / a_bohr)[-1] / factors[-1]
assert abs(ratio_3P - 16 / 27) < 1e-5

# ---------- Dirac-Coulomb check of the density ----------
c_au = 1 / alpha
gam = np.sqrt(1 - alpha**2)
E_dirac = c_au**2 * (1 / np.sqrt(1 + (alpha / (1 + gam))**2) - 1)


def dirac_state(kappa, r_probe, r_end=25.0, r_start=1e-7):
    """Normalized radial components P, Q at r_probe for n = 2."""
    if kappa == -1:
        start = [r_start, -r_start * alpha / (1 + gam), 0.0]
    else:
        start = [r_start * alpha / (1 + gam), r_start, 0.0]

    def rhs(x, y):
        r = np.exp(x)
        big, small, _ = y
        attract = r * E_dirac + 1
        return [-kappa * big + (attract / c_au + 2 * c_au * r) * small,
                kappa * small - attract / c_au * big,
                r * (big**2 + small**2)]

    times = [np.log(r_probe), np.log(r_end)]
    sol = solve_ivp(rhs, (np.log(r_start), times[1]), start,
                    method="DOP853", t_eval=times,
                    rtol=1e-11, atol=1e-18)
    assert sol.success
    return sol.y[:2, 0] / np.sqrt(sol.y[2, 1])


r_probe = 1e-4
Ps, Qs = dirac_state(-1, r_probe)
Pp, Qp = dirac_state(1, r_probe)
dirac_density = abs(Pp * Qs - Qp * Ps) / (4 * np.pi * r_probe**2)
dirac_ratio = dirac_density / density
assert abs(dirac_ratio - 1) < 2e-3   # alpha^2 log and r/a corrections

# ---------- decay rate of 2P ----------
R10 = sp.lambdify(rad, R_nl(1, 0, rad, 1))
R21 = sp.lambdify(rad, R_nl(2, 1, rad, 1))
dipole = quad(lambda r: r**3 * R10(r) * R21(r), 0, 60)[0]
mc2 = const.m_e * c**2
omega = 3 / 8 * alpha**2 * mc2 / hbar
Gamma = 4 * alpha * omega**3 * (dipole * a_bohr)**2 / (9 * c**2)
assert abs(Gamma / ((2 / 3)**8 * alpha**5 * mc2 / hbar) - 1) < 1e-6
half_width = Gamma / (4 * np.pi)

# ---------- matrix elements and mixing ----------
V_unit = np.sqrt(3) * alpha * GF / (64 * np.sqrt(2) * np.pi * a_bohr**3)
V_hz = V_unit * QW / h
direct = GF * QW / (2 * np.sqrt(2)) / a_bohr**3 * factors * density / h
assert np.allclose(direct, V_hz * np.array([f1, f1, f1, f0]), rtol=2e-5)
denominator = lamb + 1j * half_width
mix = {0: 1j * V_hz * f0 / denominator, 1: 1j * V_hz * f1 / denominator}
mix_scalar = 1j * V_hz / denominator

# two-level check with an enlarged coupling, so that rounding is harmless
V_test = 1j * 1e-4 * lamb
two_level = np.array([[0, np.conj(V_test)],
                      [V_test, -lamb - 1j * half_width]])
vals, vecs = np.linalg.eig(two_level)
s_like = vecs[:, np.argmax(vals.real)]
assert abs(s_like[1] / s_like[0] / (V_test / denominator) - 1) < 1e-6

# ---------- comparison with 3P and neglected hyperfine splitting ----------
nu_3P = 5 / 72 * alpha**2 * mc2 / h
mix_3P = V_hz * ratio_3P / nu_3P
enhancement = abs(mix_scalar) / mix_3P
mu_e = abs(const.physical_constants["electron mag. mom."][0])
mu_p = const.physical_constants["proton mag. mom."][0]
hfs_2S = 8 / 3 * const.mu_0 * mu_e * mu_p / (8 * np.pi * a_bohr**3) / h
QW_on = 1 - 4 * s2_onshell
step = 1e-6
slope = (np.log(1 - 4 * s2 * (1 + step))
         - np.log(1 - 4 * s2 * (1 - step))) / (2 * step)
assert abs(slope + 4 * s2 / QW) < 1e-5

# ---------- output ----------
print(f"input sin^2 theta_W: {s2:.2f}")
print(f"input g_A (rough): {gA:.1f}")
print(f"input Lamb interval L (rough): {lamb/1e9:.1f} GHz")
print(f"fine-structure constant: {alpha:.8f}")
print(f"Bohr radius: {a_bohr:.6e} m")
print(f"G_F/(hbar c)^3: {GF_gev:.6e} GeV^-2")
print(f"G_F: {GF:.5e} J m^3")
print(f"proton weak charge Q_W: {QW:.4f}")
print(f"neutron weak charge: {QW_neutron:.4f}")
print(f"tree-level Z rest energy: {MZ_gev:.2f} GeV")
print(f"Z range: {range_Z:.3e} m")
print(f"Z range / Bohr radius: {range_Z/a_bohr:.3e}")
print(f"finite-range relative error, F=0: {range_error:.1e}")
print(f"same, range 1e-3 a: {err_big:.3e}")
print(f"same, range 1e-4 a: {err_small:.3e}")
print(f"Dirac/nonrel. density at 1e-4 a: {dirac_ratio:.5f}")
print(f"spin factor f_0 (numerical): {factors[-1]:.4f}")
print(f"spin factor f_1 (numerical): {factors[0]:.4f}")
print(f"|V|/h, gamma5 term, Q_W=1: {V_unit/h:.4e} Hz")
print(f"|V|/h, gamma5 term, Q_W at input angle: {V_hz:.4e} Hz")
print(f"|V|, gamma5 term, Q_W at input angle: {V_hz*h/e:.4e} eV")
print(f"V_0/(i h): {V_hz*f0:.4e} Hz")
print(f"V_1/(i h): {V_hz*f1:.4e} Hz")
print(f"2P decay rate Gamma: {Gamma:.4e} s^-1")
print(f"Gamma/(4 pi): {half_width/1e6:.2f} MHz")
print(f"|mixing|, gamma5 term only: {abs(mix_scalar):.3e}")
print(f"mixing F=0: real {mix[0].real:.3e}, imag {mix[0].imag:.3e}")
print(f"mixing F=1: real {mix[1].real:.3e}, imag {mix[1].imag:.3e}")
print(f"|mixing| F=0: {abs(mix[0]):.3e}")
print(f"|mixing| F=1: {abs(mix[1]):.3e}")
print(f"3P/2P matrix-element ratio: {ratio_3P:.5f}")
print(f"2S-3P interval: {nu_3P:.4e} Hz")
print(f"|mixing| with 3P, gamma5 term: {mix_3P:.3e}")
print(f"Lamb enhancement over 3P: {enhancement:.3e}")
print(f"2S hyperfine splitting: {hfs_2S/1e6:.1f} MHz")
print(f"d ln Q_W / d ln sin^2: {slope:.2f}")
print(f"on-shell sin^2 theta_W: {s2_onshell:.5f}")
print(f"Q_W with on-shell angle: {QW_on:.4f}")
print(f"|V|/h, gamma5 term, on-shell: {V_unit*QW_on/h:.4e} Hz")
print("verified")
```

Output:

```
input sin^2 theta_W: 0.23
input g_A (rough): 1.3
input Lamb interval L (rough): 1.1 GHz
fine-structure constant: 0.00729735
Bohr radius: 5.291772e-11 m
G_F/(hbar c)^3: 1.166379e-05 GeV^-2
G_F: 1.43585e-62 J m^3
proton weak charge Q_W: 0.0800
neutron weak charge: -1.0000
tree-level Z rest energy: 88.59 GeV
Z range: 2.227e-18 m
Z range / Bohr radius: 4.209e-08
finite-range relative error, F=0: 1.4e-07
same, range 1e-3 a: 3.367e-03
same, range 1e-4 a: 3.373e-04
Dirac/nonrel. density at 1e-4 a: 1.00043
spin factor f_0 (numerical): 4.9000
spin factor f_1 (numerical): -0.3000
|V|/h, gamma5 term, Q_W=1: 6.5003e-03 Hz
|V|/h, gamma5 term, Q_W at input angle: 5.2002e-04 Hz
|V|, gamma5 term, Q_W at input angle: 2.1506e-18 eV
V_0/(i h): 2.5481e-03 Hz
V_1/(i h): -1.5601e-04 Hz
2P decay rate Gamma: 6.2683e+08 s^-1
Gamma/(4 pi): 49.88 MHz
|mixing|, gamma5 term only: 4.723e-13
mixing F=0: real 1.048e-13, imag 2.312e-12
mixing F=1: real -6.418e-15, imag -1.415e-13
|mixing| F=0: 2.314e-12
|mixing| F=1: 1.417e-13
3P/2P matrix-element ratio: 0.59259
2S-3P interval: 4.5692e+14 Hz
|mixing| with 3P, gamma5 term: 6.744e-19
Lamb enhancement over 3P: 7.002e+05
2S hyperfine splitting: 177.9 MHz
d ln Q_W / d ln sin^2: -11.50
on-shell sin^2 theta_W: 0.22305
Q_W with on-shell angle: 0.1078
|V|/h, gamma5 term, on-shell: 7.0073e-04 Hz
verified
```
